How many extra magnons must be pumped in to reach Bose-Einstein condensation?

QUESTION

I have a yttrium iron garnet (YIG) film, 5 µm thick, at 300 K. Its lowest magnon frequency is 2 GHz. I pump magnons into it, and I want the density of extra magnons at which the chemical potential μ reaches the bottom of the band, so that condensation begins. The gap is tiny compared with kT. Does that make the required density small, and how does it scale with the gap? A parabolic band is fine, but please show every step.

ANSWER

Short version: at fixed temperature the excess density is

Δn ≃ 2 √(π E₀/kT) / λ³ for E₀ ≪ kT,

where E₀ is the gap and λ is the thermal wavelength of the magnons. It grows as the square root of the gap. Here is the derivation.

PREMISES AND CONVENTIONS

1. There is one magnon branch with a single isotropic minimum: E = E₀ + ε, with ε = ħ²k²/(2m). The wavevector k is measured from the minimum, and m is the effective mass.

2. The magnons are an ideal Bose gas. Scattering that conserves their number is fast compared with their loss, so the pumped gas has a Bose-Einstein distribution with a chemical potential μ.

3. The lattice holds the magnon temperature at T, before and during pumping.

4. States are counted as in a large three-dimensional crystal of volume V, with V/(2π)³ states per unit volume of k-space. The film is treated as a piece of this bulk.

All energies, including μ, are measured from the state without magnons. The symbol k in kT is Boltzmann's constant; elsewhere it is the wavenumber.

STEP 1: DENSITY AT A GIVEN μ

Integrating over the directions of k gives

n(μ) = (1/2π²) ∫₀^∞ k² dk / [exp((E₀ + ε − μ)/kT) − 1].

Put t = ε/kT. Then k = (2mkT/ħ²)^(1/2) √t, and therefore

k² dk = ½ (2mkT/ħ²)^(3/2) √t dt.

Define λ = √(2πħ²/(mkT)), so that 2mkT/ħ² = 4π/λ². The prefactor becomes (4π)^(3/2)/(4π²λ³) = 2/(√π λ³), and

n(μ) = (1/λ³) g_3/2(exp(−(E₀ − μ)/kT)),

g_3/2(z) = (2/√π) ∫₀^∞ √t dt / (eᵗ/z − 1) = Σ zʲ/j^(3/2), j = 1, 2, 3, …

The series follows from expanding the integrand in powers of z e⁻ᵗ and integrating each term.

STEP 2: WHERE THE GAS STARTS AND WHERE IT MUST GO

Without pumping, exchange with the lattice can change the magnon number N. The free energy is then at its minimum with respect to N, so ∂F/∂N = μ = 0. The starting density is n(0) = g_3/2(e⁻ˣ)/λ³, with x = E₀/kT.

Pumping raises n. Each term of the series grows with μ, so μ rises too. It cannot exceed E₀, because the lowest state would then have a negative occupation. At μ = E₀ the integral is still finite:

n_c = n(E₀) = ζ(3/2)/λ³.

If the total density n exceeds n_c, the surplus N₀ = V(n − n_c) must sit in the lowest state. Its occupation formula gives exp((E₀ − μ)/kT) = 1 + 1/N₀, so μ → E₀ as V → ∞ at fixed n. This is condensation, and its threshold is n = n_c.

The excess density to be pumped in is therefore

Δn = n(E₀) − n(0) = [ζ(3/2) − g_3/2(e⁻ˣ)]/λ³.

STEP 3: THE SMALL-GAP FORM

A Taylor series in x fails here: the derivative of g_3/2(e⁻ˣ) with respect to x is −Σ e^(−jx)/√j, which diverges as x → 0. So work with the integral:

λ³Δn = (2/√π) ∫₀^∞ √t [1/(eᵗ − 1) − 1/(e^(t+x) − 1)] dt.

Separate the part that is singular at small t by writing

1/(eᵗ − 1) = 1/t − h(t).

The derivative of the remainder is

h′(t) = −1/t² + 1/(4 sinh²(t/2)).

It is negative because sinh(t/2) > t/2. So h falls steadily from h(0) = 1/2 to zero at infinity, and it is positive throughout.

The singular part gives, with t = u²,

∫₀^∞ √t [1/t − 1/(t + x)] dt = ∫₀^∞ x dt/[√t (t + x)] = ∫₀^∞ 2x du/(u² + x) = π√x.

Multiplied by 2/√π, this is 2√(πx).

The remainder subtracts (2/√π) J, where

J = ∫₀^∞ √t [h(t) − h(t + x)] dt.

Since h decreases, J > 0. For an upper bound, write h(t) − h(t + x) as the integral of −h′(s) from s = t to s = t + x, and exchange the order of integration. At given s, t runs over an interval no longer than x on which √t ≤ √s. Hence

J ≤ x ∫₀^∞ √s (−h′(s)) ds = (x/2) ∫₀^∞ h(s) ds/√s.

The last step is an integration by parts. The boundary terms vanish because h is finite at s = 0 and h(s) < 1/s at large s.

The remaining integral follows from the known representation

Γ(p) ζ(p) = ∫₀^∞ s^(p−1) [1/(eˢ − 1) − 1/s] ds, 0 < p < 1.

At p = 1/2 it gives ∫₀^∞ h(s) ds/√s = −√π ζ(1/2). Collecting the pieces,

2√(πx) − c x ≤ λ³Δn < 2√(πx), with c = −ζ(1/2) = 1.46.

Dividing by √x and letting x → 0 proves the leading form:

Δn ≃ 2 √(π E₀/kT) / λ³.

Equivalently, g_3/2(e⁻ˣ) ≃ ζ(3/2) − 2√(πx) for small x. The bounds also show that the leading form overestimates Δn by at most the fraction c√x/(2√π) of its own value.

STEP 4: WHAT THE RESULT SAYS

Let k₀ = √(2mE₀)/ħ be the wavenumber at which ε = E₀. Then k₀λ = 2√(πE₀/kT), and the result becomes

Δn ≃ k₀/λ².

Since k₀ ∝ √(mE₀) and 1/λ² ∝ mT, the excess scales as m^(3/2) T √E₀. Quadrupling the gap doubles it.

The integral in Step 3 also shows where the extra magnons sit. Substituting t = x v² turns the singular part into 2√x ∫ dv/(1 + v²). The range from v = 0 to 1 supplies π/4 out of π/2. To leading order, half of the excess therefore has ε < E₀, although the energy scale of the thermal gas is kT.

NUMBERS FOR YOUR FILM

Your thickness, temperature and gap are given. The effective mass is not, so I take an assumed value of m = 12 electron masses. The densities below belong to this model film.

Gap: E₀ = hf = 0.00827 meV
Thermal energy: kT = 25.9 meV
Ratio: x = E₀/kT = 3.20 × 10⁻⁴
Thermal wavelength: λ = 1.24 nm
Density at threshold: n_c = ζ(3/2)/λ³ = 1.36 × 10²¹ cm⁻³

The excess density is

Δn ≃ 2√(πx)/λ³ = 3.31 × 10¹⁹ cm⁻³.

By the bound in Step 3, the leading form is too high by at most 0.74 percent. Integrating the difference of the two distributions numerically gives 3.28 × 10¹⁹ cm⁻³.

So the required density is small compared with the thermal population: it is 2.4 percent of n_c. The rest is already present at μ = 0.

The thickness enters when you convert to a number per film area:

Δn · d = 1.65 × 10¹⁶ cm⁻².

It also shows what premise 4 replaces by a continuum. Standing waves across the film are spaced by π/d in wavenumber, so about k₀d/π = 81 of them fit between k = 0 and k₀.

For this model film, μ reaches the 2 GHz band bottom once the pumped excess is about 3.3 × 10¹⁹ magnons per cm³.